# Why Strong Light Flattens a Depleted Surface, and When the Photovoltage Saturates: verification in Python

```python
"""Surface photovoltage (SPV) of a depleted n-type surface under strong light.

Result under test: SPV = V0 - V_lit + V_D, where V0 is the dark band bending,
V_lit the bending left in light and V_D the Dember voltage.
With v = V_lit/(kT/q), excess pair density D (in units of the donor density),
scaled surface charge s and mobility ratio b = mu_n/mu_p:
  s^2 = 2 [v + D (e^v - 1) + (1 + D)(e^-v - 1)]
  V_D = (kT/q) (b - 1)/(b + 1) ln(1 + (b + 1) D / b)
Lengths are scaled by the Debye length, potentials by kT/q, densities by the
donor density, diffusion constants by that of holes.
The independent road is a finite-difference Poisson solution and a full
drift-diffusion solution with a fixed negative surface charge.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# Rough typical parameters of n-type GaN (lengths in cm)
temperature = 300.0
donors = 1e16
dark_bending = 1.0
rel_permittivity = 9.0
gap = 3.4
electron_mass = 0.2
mobility_n, mobility_p = 1000.0, 30.0
lifetime = 1e-9
absorption_length = 1e-5
photon_energy = 3.5
surface_velocity = 5e4
radiative_coefficient = 5e-11
heat_capacity = 3.0
pulse_length = 5e-9
breakdown_field = 3.0

kT = const.k * temperature / const.e
permittivity = rel_permittivity * const.epsilon_0 / 100
debye = np.sqrt(permittivity * kT / (const.e * donors))
diffusion_p = kT * mobility_p
tau = lifetime * diffusion_p / debye**2
flux_unit = donors * diffusion_p / debye
absorption = debye / absorption_length
mobility_ratio = mobility_n / mobility_p
v_dark = dark_bending / kT
sigma = np.sqrt(2 * (v_dark + np.expm1(-v_dark)))

# Grid, fine at the surface, with control volumes around the nodes
N = 600
x = 220 * np.sinh(8.5 * np.linspace(0, 1, N)) / np.sinh(8.5)
h = np.diff(x)
faces = np.concatenate(([0.0], (x[1:] + x[:-1]) / 2, [x[-1]]))
volume = np.diff(faces)
node = np.arange(N)


def bending(excess, charge=sigma):
    """Residual bending from the first integral, in units of kT/q."""
    def mismatch(v):
        return 2 * (v + excess * np.expm1(v)
                    + (1 + excess) * np.expm1(-v)) - charge**2
    return brentq(mismatch, 0.0, charge**2 / 2 + 2, xtol=1e-12)


def dember(excess, b):
    """Dember voltage in units of kT/q."""
    return (b - 1) / (b + 1) * np.log1p((b + 1) * excess / b)


def poisson_profile(excess, phi):
    """Finite-difference potential for flat quasi-Fermi levels."""
    for _ in range(400):
        holes = excess * np.exp(-phi)
        electrons = (1 + excess) * np.exp(phi)
        slope = np.concatenate(([sigma], np.diff(phi) / h, [0.0]))
        residual = np.diff(slope) + volume * (1 + holes - electrons)
        residual[-1] = phi[-1]
        band = np.zeros((3, N))
        band[0, 1:] = 1 / h
        band[2, :-1] = 1 / h
        band[1] = -volume * (holes + electrons)
        band[1, :-1] -= 1 / h
        band[1, 1:] -= 1 / h
        band[1, -1] = 1.0
        band[2, -2] = 0.0
        step = solve_banded((1, 1), band, -residual)
        phi = phi + step
        if np.max(np.abs(step)) < 1e-8:
            return phi
    raise RuntimeError("Poisson iteration did not converge")


def bernoulli(z):
    small = np.abs(z) < 1e-3
    safe = np.where(small, 1.0, z)
    return np.where(small, 1 - z / 2 + z * z / 12, safe / np.expm1(safe))


def transport_residual(y, charge, flux, b, velocity):
    """Poisson, electron and hole balance; y = (phi, ln n, ln p)."""
    phi, log_n, log_p = y[:, 0], y[:, 1], y[:, 2]
    n, p = np.exp(log_n), np.exp(log_p)
    jump = np.diff(phi)
    b_plus, b_minus = bernoulli(jump), bernoulli(-jump)
    flow_n = b * (b_minus * n[:-1] - b_plus * n[1:]) / h
    flow_p = (b_plus * p[:-1] - b_minus * p[1:]) / h
    pair = n * p / (n + p)
    light = flux * (np.exp(-absorption * faces[:-1])
                    - np.exp(-absorption * faces[1:]))
    source = light - volume * pair / tau
    source[0] = source[0] - velocity * pair[0]
    slope = np.concatenate(([charge], jump / h, [0.0]))
    r_phi = np.diff(slope) + volume * (1 + p - n)
    r_phi[-1] = phi[-1]
    r_n = np.diff(np.concatenate(([0.0], flow_n, [0.0]))) - source
    r_n = r_n / n.real
    r_n[-1] = log_n[-1]
    r_p = np.diff(np.concatenate(([0.0], flow_p, [0.0]))) - source
    r_p = r_p / p.real
    return np.stack([r_phi, r_n, r_p], axis=1)


def solve_transport(y, charge, flux, b, velocity):
    """Newton solution; the Jacobian comes from complex steps."""
    for _ in range(200):
        residual = transport_residual(y, charge, flux, b, velocity)
        band = np.zeros((11, 3 * N))
        for kind in range(3):
            for colour in range(3):
                z = y.astype(complex)
                z[colour::3, kind] += 1e-20j
                change = transport_residual(
                    z, charge, flux, b, velocity).imag / 1e-20
                partner = node + (colour - node + 1) % 3 - 1
                ok = (partner >= 0) & (partner < N)
                column = 3 * partner[ok] + kind
                for equation in range(3):
                    row = 3 * node[ok] + equation
                    band[5 + row - column, column] = change[ok, equation]
        step = solve_banded((5, 5), band, -residual.ravel()).reshape(N, 3)
        largest = np.max(np.abs(step))
        y = y + min(1.0, 2.0 / max(largest, 1e-300)) * step
        if largest < 1e-6:
            return y
    raise RuntimeError("transport iteration did not converge")


def surface_excess(y):
    """Excess density that has the pair product found at the surface."""
    product = np.exp(y[0, 1] + y[0, 2])
    return 2 * product / (1 + np.sqrt(1 + 4 * product))


top_flux = 3e22


def flux_ladder(b, velocity=0.0):
    """Solutions from the strongest light down, one per decade of flux."""
    p = 200 * np.exp(-x / np.sqrt(tau))
    y = np.stack([(b - 1) / (b + 1) * np.log1p(p),
                  np.log1p(p), np.log(p)], axis=1)
    uncharged = None
    for share in (0.0, 0.5, 1.0):
        y = solve_transport(y, share * sigma, top_flux / flux_unit,
                            b, velocity)
        if share == 0.0:
            uncharged = y
    rows = [(top_flux, surface_excess(y), v_dark + y[0, 0])]
    for half_decade in range(1, 11):
        flux = top_flux * 10 ** (-half_decade / 2)
        y = solve_transport(y, sigma, flux / flux_unit, b, velocity)
        if half_decade % 2 == 0:
            rows.append((flux, surface_excess(y), v_dark + y[0, 0]))
    return uncharged, rows[::-1]


print(f"kT/q = {1e3*kT:.2f} mV at {temperature:.0f} K")
print(f"GaN, rough: donors {donors:.1e} cm^-3, eps_r {rel_permittivity:.1f}")
print(f"mobilities {mobility_n:.0f} and {mobility_p:.0f} cm2/Vs,"
      f" ratio b = {mobility_ratio:.1f}")
print(f"lifetime {1e9*lifetime:.1f} ns,"
      f" absorption length {1e7*absorption_length:.0f} nm")
print(f"dark bending V0 = {dark_bending:.3f} V = {v_dark:.2f} kT/q")
print(f"Debye length = {1e7*debye:.1f} nm")
print(f"surface charge = {sigma*donors*debye:.3e} cm^-2, s = {sigma:.3f}")

# First integral and charge moments against the finite-difference potential.
# Carrier densities are classical. At excess/donors = 100 the hole layer is
# thinner than the carriers' thermal wavelengths, and quantum exclusion at a
# hard surface would cut the hole share from 57% to below 10%.
dark_phi = poisson_profile(0.0, -0.5 * np.maximum(sigma - x, 0.0)**2)
dark_rho = 1 - np.exp(dark_phi)
dark_moment = simpson(x * dark_rho, x=x)
assert abs(-dark_phi[0] - v_dark) < 0.05
assert abs(dark_moment - v_dark) < 0.1
print(f"dark mean depth of compensating charge ="
      f" {1e7*debye*dark_moment/sigma:.1f} nm")
print("flat quasi-Fermi levels: excess/donors, bending (mV), depth (nm),")
print("  classical hole share of compensation, separated charge (cm^-2)")
for excess in (1e-3, 1e-2, 1.0, 100.0):
    phi = poisson_profile(excess, dark_phi)
    rho = 1 + excess * np.exp(-phi) - (1 + excess) * np.exp(phi)
    moment = simpson(x * rho, x=x)
    total = simpson(rho, x=x)
    v_formula = bending(excess)
    assert abs(-phi[0] - v_formula) < 0.05
    assert abs(total / sigma - 1) < 0.01
    assert abs((dark_moment - moment) - (v_dark - v_formula)) < 0.1
    hole_share = simpson(excess * np.expm1(-phi), x=x) / sigma
    separated = 0.5 * simpson(np.abs(rho - dark_rho), x=x) * donors * debye
    print(f"  {excess:7.3f} {1e3*kT*v_formula:7.1f}"
          f" {1e7*debye*moment/total:7.2f} {hole_share:6.3f}"
          f" {separated:.2e}")

# Full transport: GaN mobilities, equal mobilities, surface recombination
uncharged, gan = flux_ladder(mobility_ratio)
_, equal = flux_ladder(1.0)
_, recombining = flux_ladder(mobility_ratio,
                             surface_velocity * debye / diffusion_p)

pure_dember = dember(surface_excess(uncharged), mobility_ratio)
assert abs(uncharged[0, 0] - pure_dember) * kT < 0.003
print(f"no surface charge, top flux: transport {1e3*kT*uncharged[0,0]:.1f} mV,"
      f" Dember formula {1e3*kT*pure_dember:.1f} mV")

# The tolerance of 8 mV allows for the drop of the electron quasi-Fermi level
# across the space-charge layer, which the formula takes as zero.
worst = 0.0
for b, rows in ((mobility_ratio, gan), (1.0, equal)):
    name = "GaN" if b > 1 else "equal mobilities"
    print(f"{name}: flux (cm^-2 s^-1), W/cm2, excess (cm^-3),")
    print("  V_lit, V_D, formula SPV, transport SPV (mV)")
    for flux, excess, spv in rows:
        v_lit, v_dember = bending(excess), dember(excess, b)
        predicted = v_dark - v_lit + v_dember
        worst = max(worst, abs(predicted - spv) * kT)
        power = flux * photon_energy * const.e
        print(f"  {flux:.0e} {power:.2e} {excess*donors:.2e}"
              f" {1e3*kT*v_lit:6.1f} {1e3*kT*v_dember:6.1f}"
              f" {1e3*kT*predicted:7.1f} {1e3*kT*spv:7.1f}")
print(f"largest formula-transport difference = {1e3*worst:.2f} mV")
assert worst < 0.008
assert all(low[2] < high[2] for low, high in zip(gan, gan[1:]))
assert gan[-1][2] > v_dark
assert 0 < v_dark - equal[-1][2] < 1
for label, rows in (("GaN", gan), ("equal mobilities", equal)):
    print(f"SPV rise in first and last flux decade, {label}:"
          f" {1e3*kT*(rows[1][2]-rows[0][2]):.1f},"
          f" {1e3*kT*(rows[-1][2]-rows[-2][2]):.1f} mV")

# High-injection closed form and the density that leaves a bending of kT/q
top_excess = gan[-1][1]
closed_form = 2 * np.arcsinh(sigma / np.sqrt(8 * top_excess))
assert abs(closed_form / bending(top_excess) - 1) < 0.02
print(f"high-injection closed form at top flux:"
      f" V_lit = {1e3*kT*closed_form:.2f} mV")
thermal_excess = brentq(lambda d: bending(d) - 1, 1e-3, 1e4)
print(f"bending equals kT/q at excess {thermal_excess*donors:.2e} cm^-3;"
      f" V_D there {1e3*kT*dember(thermal_excess, mobility_ratio):.1f} mV")

# Sizes of some neglected effects (quantum exclusion at the surface is not
# computed). The exchange formula is for a degenerate gas at zero temperature;
# at n/Nc = 0.42 and 300 K the Hartree-Fock shift is only about 6 meV.
assert all(r[2] < g[2] for r, g in zip(recombining, gan))
print(f"surface recombination {surface_velocity:.0e} cm/s: SPV at lowest and"
      f" top flux {1e3*kT*recombining[0][2]:.1f},"
      f" {1e3*kT*recombining[-1][2]:.1f} mV")
print(f"surface charge doubled in light: V_lit ="
      f" {1e3*kT*bending(top_excess, 2*sigma):.1f} mV at top excess")
density = (1 + top_excess) * donors
band_density = 2e-6 * (electron_mass * const.m_e * const.k * temperature
                       / (2 * np.pi * const.hbar**2))**1.5


def fermi_filling(eta):
    value = quad(lambda e: np.sqrt(e) / (1 + np.exp(e - eta)), 0, 60)[0]
    return 2 / np.sqrt(np.pi) * value


filling = density / band_density
eta = brentq(lambda e: fermi_filling(e) - filling, -12, 12)
print(f"electron degeneracy: n/Nc = {filling:.2f},"
      f" level shift {1e3*kT*(eta-np.log(filling)):.1f} meV")
exchange = (const.e / (4 * np.pi * permittivity)
            * (3 * density / np.pi)**(1 / 3))
print(f"zero-temperature exchange formula, an overestimate here = {1e3*exchange:.0f} meV")
print(f"radiative lifetime at top excess, rough ="
      f" {1e9/(radiative_coefficient*density):.0f} ns")
heating = (top_flux * photon_energy * const.e * pulse_length
           / (heat_capacity * absorption_length))
print(f"heating by a {1e9*pulse_length:.0f} ns pulse, no heat spread ="
      f" {heating:.1f} K")
field = sigma * kT / debye
tunnel_exponent = (4 * np.sqrt(2 * electron_mass * const.m_e)
                   * (gap * const.e)**1.5
                   / (3 * const.e * const.hbar * field * 100))
print(f"dark surface field = {field/1e6:.3f} MV/cm,"
      f" rough breakdown {breakdown_field:.0f} MV/cm")
print(f"interband tunnelling exponent at that field = {tunnel_exponent:.0f}")
assert field / 1e6 < breakdown_field
print("tests ok")
```

Output:

```
kT/q = 25.85 mV at 300 K
GaN, rough: donors 1.0e+16 cm^-3, eps_r 9.0
mobilities 1000 and 30 cm2/Vs, ratio b = 33.3
lifetime 1.0 ns, absorption length 100 nm
dark bending V0 = 1.000 V = 38.68 kT/q
Debye length = 35.9 nm
surface charge = 3.113e+11 cm^-2, s = 8.681
dark mean depth of compensating charge = 159.8 nm
flat quasi-Fermi levels: excess/donors, bending (mV), depth (nm),
  classical hole share of compensation, separated charge (cm^-2)
    0.001   265.1   42.36  0.532 1.65e+11
    0.010   207.6   33.16  0.611 1.87e+11
    1.000    93.4   14.92  0.762 2.43e+11
  100.000    15.6    2.49  0.572 2.97e+11
no surface charge, top flux: transport 111.2 mV, Dember formula 111.2 mV
GaN: flux (cm^-2 s^-1), W/cm2, excess (cm^-3),
  V_lit, V_D, formula SPV, transport SPV (mV)
  3e+17 1.68e-01 1.21e+12  317.7    0.0   682.3   682.0
  3e+18 1.68e+00 3.56e+13  233.4    0.1   766.7   766.6
  3e+19 1.68e+01 6.59e+14  160.4    1.6   841.2   841.1
  3e+20 1.68e+02 8.73e+15   96.6   15.6   919.0   918.9
  3e+21 1.68e+03 9.20e+16   45.6   57.2  1011.6  1011.6
  3e+22 1.68e+04 9.24e+17   16.2  111.2  1095.0  1095.0
equal mobilities: flux (cm^-2 s^-1), W/cm2, excess (cm^-3),
  V_lit, V_D, formula SPV, transport SPV (mV)
  3e+17 1.68e-01 1.56e+12  311.5    0.0   688.5   682.0
  3e+18 1.68e+00 4.02e+13  230.3    0.0   769.7   766.4
  3e+19 1.68e+01 7.31e+14  157.8    0.0   842.2   839.8
  3e+20 1.68e+02 1.03e+16   92.7    0.0   907.3   906.4
  3e+21 1.68e+03 1.18e+17   41.2    0.0   958.8   958.7
  3e+22 1.68e+04 1.21e+18   14.2    0.0   985.8   985.8
largest formula-transport difference = 6.57 mV
SPV rise in first and last flux decade, GaN: 84.5, 83.3 mV
SPV rise in first and last flux decade, equal mobilities: 84.4, 27.0 mV
high-injection closed form at top flux: V_lit = 16.24 mV
bending equals kT/q at excess 3.44e+17 cm^-3; V_D there 87.5 mV
surface recombination 5e+04 cm/s: SPV at lowest and top flux 681.7, 1077.9 mV
surface charge doubled in light: V_lit = 31.1 mV at top excess
electron degeneracy: n/Nc = 0.42, level shift 3.8 meV
zero-temperature exchange formula, an overestimate here = 15 meV
radiative lifetime at top excess, rough = 21 ns
heating by a 5 ns pulse, no heat spread = 2.8 K
dark surface field = 0.063 MV/cm, rough breakdown 3 MV/cm
interband tunnelling exponent at that field = 3060
tests ok
```
